**Axial acid displacement in a 2 ms laser bake**

The program tests the result $\sigma=\sqrt{2Dt}$, where $\sigma$ is the RMS acid displacement along one axis, $D$ the diffusivity and $t$ the bake time. For $D=1000\ \mathrm{nm^2/s}$ and $t=2$ ms, the formula gives 2 nm; a random walk of 40,000 acids gives 2.005 nm, and the program asserts agreement within 2 %. Diffusion on a lattice is used to assert the RMS value, the fraction displaced beyond 4 nm, the fading of a 32 nm pitch pattern and the effect of reflecting film walls. The output shows modulation factors of 0.926 for the final acid pattern and 0.962 for its time integral. For a Gaussian temperature pulse with an Arrhenius diffusivity, the program asserts that the leading estimate of the effective time lies within 3 % of numerical quadrature. It also integrates diffusion through that pulse in time and finds an axial RMS of 1.18 nm, in agreement with the quadrature. The sizes printed for a hotter peak and a softened film are evaluations of the formulas, not separate tests.

## Verification by program

```python
"""
Result under test: the RMS displacement of diffusing acid along one axis is
sqrt(2 D t), which is 2 nm for D = 1000 nm^2/s and t = 2 ms.
D: acid diffusivity (nm^2/s); t: bake time (s); sigma: axial RMS (nm).
Also tested: Gaussian tail, loss of image modulation, effect of film walls,
and the effective time of an Arrhenius diffusivity in a temperature pulse.
Lengths are in nm, times in s, temperatures in K, energies in eV.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, simpson, solve_ivp
from scipy.special import erfc

# Inputs: round or rough typical values
D = 1000.0
t_bake = 2.0e-3
hop = 0.5
film = 40.0
pitch = 32.0
T_base = 25.0 + constants.zero_Celsius
T_peak = 250.0 + constants.zero_Celsius
E_act = 1.0
heat_diffusivity = 0.1 * 1e12       # 0.1 mm^2/s in nm^2/s
t_plate = 60.0
tail_distance = 4.0
target = 10.0
soft_factor = 5.0
kB = constants.k / constants.e

# Derived formulas
sigma = np.sqrt(2 * D * t_bake)
rms_3d = np.sqrt(6 * D * t_bake)
tail = erfc(tail_distance / np.sqrt(4 * D * t_bake))
blur = (2 * np.pi / pitch) ** 2 * D * t_bake
mod_end = np.exp(-blur)
mod_mean = (1 - np.exp(-blur)) / blur
wall_loss = 4 / 3 * np.sqrt(2 / np.pi) * sigma**3 / film
rms_film = np.sqrt(sigma**2 - wall_loss)


def laplacian(n, spacing, periodic=False):
    """Conservative second-difference matrix; closed ends unless periodic."""
    m = -2 * np.eye(n) + np.eye(n, k=1) + np.eye(n, k=-1)
    if periodic:
        m[0, -1] = m[-1, 0] = 1
    else:
        m[0, 0] = m[-1, -1] = -1
    return m / spacing**2


# Test: random isotropic hops in three dimensions
rng = np.random.default_rng(7)
walkers = 40000
hop_rate = 6 * D / hop**2
mean_hops = hop_rate * t_bake
hops = rng.poisson(mean_hops, walkers)
position = np.zeros((walkers, 3))
for step in range(hops.max()):
    direction = rng.normal(size=(walkers, 3))
    direction /= np.linalg.norm(direction, axis=1)[:, None]
    position += hop * direction * (hops > step)[:, None]
walk_axial = np.sqrt(np.mean(position[:, 0] ** 2))
walk_3d = np.sqrt(np.mean(np.sum(position**2, axis=1)))
# Sampling error of each RMS is below 0.5 percent
assert abs(walk_axial / sigma - 1) < 0.02
assert abs(walk_3d / rms_3d - 1) < 0.02

# Test: diffusion equation from a point source, walls far away
dx = 0.1
half = 300
x = dx * np.arange(-half, half + 1)
rates, modes = np.linalg.eigh(laplacian(len(x), dx))
density = modes @ (np.exp(D * t_bake * rates) * modes[half])
lattice_rms = np.sqrt(density @ x**2)
assert abs(density.sum() - 1) < 1e-9
assert abs(lattice_rms / sigma - 1) < 1e-6
edge = round(tail_distance / dx)
offset = np.abs(np.arange(-half, half + 1))
lattice_tail = (density[offset > edge].sum()
                + 0.5 * density[offset == edge].sum())
assert abs(lattice_tail / tail - 1) < 0.01   # grid error of order dx^2

# Test: fading of a periodic acid image
n_pitch = round(pitch / dx)
rates, modes = np.linalg.eigh(laplacian(n_pitch, dx, periodic=True))
image = 0.5 * (1 + np.cos(2 * np.pi * np.arange(n_pitch) / n_pitch))
times = np.linspace(0, t_bake, 21)
acid = np.array([modes @ (np.exp(D * s * rates) * (modes.T @ image))
                 for s in times])


def contrast(profile):
    return np.ptp(profile) / (profile.max() + profile.min())


dose = simpson(acid, x=times, axis=0)
assert abs(contrast(acid[-1]) - mod_end) < 1e-4
assert abs(contrast(dose) - mod_mean) < 1e-4

# Test: reflecting film walls, uniform starting depth
n_film = round(film / dx)
depth = dx * (np.arange(n_film) + 0.5)
rates, modes = np.linalg.eigh(laplacian(n_film, dx))
transfer = (modes * np.exp(D * t_bake * rates)) @ modes.T
msd_film = np.sum(transfer * (depth[:, None] - depth) ** 2) / n_film
assert abs((sigma**2 - msd_film) / wall_loss - 1) < 0.01


# Gaussian temperature pulse with full width t_bake at half maximum
def diffusivity(temperature):
    return D * np.exp(-E_act / kB * (1 / temperature - 1 / T_peak))


def temperature(time):
    shape = np.exp(-4 * np.log(2) * (time / t_bake) ** 2)
    return T_base + (T_peak - T_base) * shape


span = 2 * t_bake
area = quad(lambda s: diffusivity(temperature(s)), -span, span,
            points=[0.0])[0]
t_eff = area / D
rms_pulse = np.sqrt(2 * area)
sharpness = E_act * (T_peak - T_base) / (kB * T_peak**2)
t_eff_estimate = t_bake * np.sqrt(np.pi / (4 * np.log(2) * sharpness))
# The estimate keeps only the leading term in 1/sharpness
assert abs(t_eff_estimate / t_eff - 1) < 0.03

# Test: integrate diffusion through the pulse in time
sites = hop * np.arange(-40, 41)
operator = laplacian(len(sites), hop)
start = (sites == 0).astype(float)
run = solve_ivp(
    lambda s, p: diffusivity(temperature(s)) * (operator @ p),
    (-span, span), start, rtol=1e-8, atol=1e-12, max_step=1e-4)
assert run.success
pulse_walk = np.sqrt(run.y[:, -1] @ sites**2)
assert abs(pulse_walk / rms_pulse - 1) < 1e-4
assert rms_pulse < sigma

# Sizes of other effects and inverted estimates
D_hot = diffusivity(T_peak + 10)
D_half = diffusivity(0.5 * (T_peak + T_base))
rms_hot = np.sqrt(2 * D_hot * t_bake)
rms_soft = np.sqrt(2 * soft_factor * D * t_bake)
D_target = target**2 / (2 * t_bake)
D_plate = sigma**2 / (2 * t_plate)
heat_time = film**2 / heat_diffusivity


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Acid diffusivity", D, "nm^2/s")
show("Acid diffusivity, converted", D * 1e-14, "cm^2/s")
show("Bake time", t_bake * 1e3, "ms")
show("Mean-square axial displacement", sigma**2, "nm^2")
show("Axial RMS displacement", sigma, "nm")
show("Three-dimensional RMS displacement", rms_3d, "nm")
show("Hop length", hop, "nm")
show("Total hop rate", hop_rate, "1/s", 5)
show("Mean number of hops", mean_hops)
show("Random-walk axial RMS", walk_axial, "nm")
show("Random-walk three-dimensional RMS", walk_3d, "nm")
show("Lattice diffusion axial RMS", lattice_rms, "nm")
show("Tail distance", tail_distance, "nm")
show("Fraction beyond tail distance, formula", 100 * tail, "%", 3)
show("Fraction beyond tail distance, lattice",
     100 * lattice_tail, "%", 3)
show("Target displacement", target, "nm")
show("Diffusivity for target in laser bake", D_target, "nm^2/s", 5)
show("Hot-plate time", t_plate, "s")
show("Hot-plate diffusivity for same axial RMS", D_plate, "nm^2/s", 3)
show("Image pitch", pitch, "nm")
show("Exponent q^2 D t", blur)
show("Acid modulation factor at end", mod_end)
show("Time-integrated modulation factor", mod_mean)
show("Film thickness", film, "nm")
show("Wall reduction of mean square, formula", wall_loss, "nm^2", 3)
show("Wall reduction of mean square, lattice",
     sigma**2 - msd_film, "nm^2", 3)
show("Film-averaged RMS normal to film", rms_film, "nm")
show("Base temperature", T_base, "K", 5)
show("Peak temperature", T_peak, "K", 5)
show("Activation energy", E_act, "eV")
show("Pulse sharpness s", sharpness)
show("Effective time, leading estimate", t_eff_estimate * 1e3, "ms", 3)
show("Effective time, integrated", t_eff * 1e3, "ms", 3)
show("Axial RMS for Gaussian temperature pulse", rms_pulse, "nm", 3)
show("Axial RMS for pulse, time integration", pulse_walk, "nm", 3)
show("Diffusivity at half temperature rise", D_half, "nm^2/s", 3)
show("Diffusivity with peak 10 K hotter", D_hot, "nm^2/s")
show("Square-pulse axial RMS, 10 K hotter", rms_hot, "nm", 3)
show("Softening factor of diffusivity", soft_factor)
show("Square-pulse axial RMS, softened film", rms_soft, "nm", 3)
show("Thermal diffusivity of film", heat_diffusivity * 1e-12, "mm^2/s")
show("Heat-diffusion time across film", heat_time * 1e9, "ns", 3)
print("all good")
```

Output:

```
Acid diffusivity: 1000 nm^2/s
Acid diffusivity, converted: 1e-11 cm^2/s
Bake time: 2 ms
Mean-square axial displacement: 4 nm^2
Axial RMS displacement: 2 nm
Three-dimensional RMS displacement: 3.464 nm
Hop length: 0.5 nm
Total hop rate: 24000 1/s
Mean number of hops: 48
Random-walk axial RMS: 2.005 nm
Random-walk three-dimensional RMS: 3.46 nm
Lattice diffusion axial RMS: 2 nm
Tail distance: 4 nm
Fraction beyond tail distance, formula: 4.55 %
Fraction beyond tail distance, lattice: 4.56 %
Target displacement: 10 nm
Diffusivity for target in laser bake: 25000 nm^2/s
Hot-plate time: 60 s
Hot-plate diffusivity for same axial RMS: 0.0333 nm^2/s
Image pitch: 32 nm
Exponent q^2 D t: 0.07711
Acid modulation factor at end: 0.9258
Time-integrated modulation factor: 0.9624
Film thickness: 40 nm
Wall reduction of mean square, formula: 0.213 nm^2
Wall reduction of mean square, lattice: 0.213 nm^2
Film-averaged RMS normal to film: 1.946 nm
Base temperature: 298.15 K
Peak temperature: 523.15 K
Activation energy: 1 eV
Pulse sharpness s: 9.54
Effective time, leading estimate: 0.689 ms
Effective time, integrated: 0.694 ms
Axial RMS for Gaussian temperature pulse: 1.18 nm
Axial RMS for pulse, time integration: 1.18 nm
Diffusivity at half temperature rise: 2.3 nm^2/s
Diffusivity with peak 10 K hotter: 1516 nm^2/s
Square-pulse axial RMS, 10 K hotter: 2.46 nm
Softening factor of diffusivity: 5
Square-pulse axial RMS, softened film: 4.47 nm
Thermal diffusivity of film: 0.1 mm^2/s
Heat-diffusion time across film: 16 ns
all good
```
